# The Fröhlich polaron shift with a Debye cutoff: LiF and GaAs: test program

```python
"""Froehlich polaron shift with the phonon wavevectors cut at a Debye sphere.

Result under test (band bottom, zero temperature, second order):
    shift = -alpha * hbar*omega * (2/pi) * arctan(q_D * r_p)
alpha : Froehlich constant        r_p : sqrt(hbar / (2 m omega))
q_D   : radius of the sphere holding one wavevector per primitive cell
kappa : 1/eps_inf - 1/eps_static  m   : band mass
The formula is compared with explicit sums over wavevectors in SI units.
Material inputs are rough values of one or two figures.
"""
import numpy as np
from scipy.constants import e, hbar, epsilon_0, m_e
from scipy.integrate import quad

MEV = 1e-3 * e
ANGSTROM = 1e-10


class Crystal:
    def __init__(self, a, eps_inf, eps_static, phonon_mev, mass):
        self.a = a * ANGSTROM
        self.eps_inf, self.eps_static = eps_inf, eps_static
        self.kappa = 1 / eps_inf - 1 / eps_static
        self.phonon = phonon_mev * MEV
        self.mass = mass * m_e
        omega = self.phonon / hbar
        self.r_p = np.sqrt(hbar / (2 * self.mass * omega))
        self.alpha = (e**2 * self.kappa / (4 * np.pi * epsilon_0 * hbar)
                      * np.sqrt(self.mass / (2 * self.phonon)))
        self.q_d = (6 * np.pi**2 * 4 / self.a**3) ** (1 / 3)

    def coupling_squared(self, q_squared):
        """Squared coupling times crystal volume, in J^2 m^3."""
        return e**2 * self.kappa * self.phonon / (2 * epsilon_0 * q_squared)

    def shift(self):
        x = self.q_d * self.r_p
        return -self.alpha * self.phonon * 2 / np.pi * np.arctan(x)


def grid_sum(c, n):
    """Second-order sum over a cubic midpoint grid inside the sphere."""
    step = c.q_d / n
    axis2 = ((np.arange(n) + 0.5) * step) ** 2
    q2 = axis2[:, None, None] + axis2[None, :, None] + axis2[None, None, :]
    q2 = q2[q2 < c.q_d**2]
    terms = c.coupling_squared(q2) / (c.phonon + hbar**2 * q2 / (2 * c.mass))
    return -8 * terms.sum() * (step / (2 * np.pi)) ** 3


def extrapolated_sum(c):
    """The 1/q^2 singularity gives an error linear in the grid step."""
    return 2 * grid_sum(c, 150) - grid_sum(c, 75)


def zone_boundary(n_polar=400, n_azimuth=800):
    """Distance to the fcc zone boundary in units of 2 pi / a, with weights."""
    cos_t, w = np.polynomial.legendre.leggauss(n_polar)
    phi = (np.arange(n_azimuth) + 0.5) * 2 * np.pi / n_azimuth
    sin_t = np.sqrt(1 - cos_t**2)
    direction = np.stack([np.outer(sin_t, np.cos(phi)),
                          np.outer(sin_t, np.sin(phi)),
                          np.outer(cos_t, np.ones(n_azimuth))])
    vectors = [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1),
               (2, 0, 0), (0, 2, 0), (0, 0, 2)]
    radius = np.full(direction.shape[1:], np.inf)
    for g in vectors:
        g = np.array(g, float)
        projection = np.abs(np.tensordot(g, direction, axes=1))
        radius = np.minimum(radius, g @ g / (2 * np.maximum(projection, 1e-12)))
    weight = np.outer(w / 2, np.ones(n_azimuth) / n_azimuth)
    return radius, weight


def two_mode_model(g, q=1.0, levels=25):
    """Zero total momentum, modes +q and -q; units hbar*omega and 1/r_p."""
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    one = np.eye(levels)
    number = np.diag(np.arange(levels, dtype=float))
    n1, n2 = np.kron(number, one), np.kron(one, number)
    x = lower + lower.T
    momentum = q * (n1 - n2)
    h = n1 + n2 + momentum @ momentum + g * (np.kron(x, one) + np.kron(one, x))
    f = -g / (1 + q**2)
    single = np.ones(levels)
    for k in range(1, levels):
        single[k] = single[k - 1] * f / np.sqrt(k)
    state = np.kron(single, single)
    state /= np.linalg.norm(state)
    return np.linalg.eigvalsh(h)[0], state @ h @ state, -2 * g**2 / (1 + q**2)


inputs = {"LiF": (4.0, 1.9, 9.0, 80.0, 0.9),
          "GaAs": (5.7, 11.0, 13.0, 36.0, 0.07)}
boundary, weight = zone_boundary()

for name, values in inputs.items():
    c = Crystal(*values)
    x = c.q_d * c.r_p
    uncut = -c.alpha * c.phonon
    cut = c.shift()
    reduction = 1 - cut / uncut
    estimate = 2 / (np.pi * x)

    # The coupling must turn high-frequency screening into static screening.
    distance = 100 * ANGSTROM

    def pair_integrand(u):
        q = u / distance
        return (q**2 * c.coupling_squared(q**2) * np.sin(u) / u
                * np.exp(-(u / 20) ** 2) / distance)

    integral = quad(pair_integrand, 1e-9, 140, limit=500,
                    epsabs=0, epsrel=1e-9)[0]
    mediated = -2 / c.phonon * 4 * np.pi / (2 * np.pi) ** 3 * integral
    coulomb = e**2 / (4 * np.pi * epsilon_0 * distance)
    assert np.isclose(coulomb / c.eps_inf + mediated,
                      coulomb / c.eps_static, rtol=1e-5)

    # Explicit three-dimensional sum against the arctangent.
    summed = extrapolated_sum(c)
    assert abs(summed / cut - 1) < 3e-4
    assert abs(reduction / estimate - 1) < 5e-3

    # A very heavy electron must give the static relaxation energy.
    heavy = Crystal(*values[:4], values[4] * 1e8)
    static = -e**2 * c.kappa * c.q_d / (4 * np.pi**2 * epsilon_0)
    assert abs(extrapolated_sum(heavy) / static - 1) < 2e-3

    # True fcc zone: same volume as the sphere, slightly smaller shift.
    radius = boundary * 2 * np.pi / c.a
    assert abs((weight * radius**3).sum() / c.q_d**3 - 1) < 1e-3
    zone_reduction = 1 - 2 / np.pi * (weight * np.arctan(radius * c.r_p)).sum()
    assert zone_reduction > reduction

    edge = hbar**2 * c.q_d**2 / (2 * c.mass) / e
    print(f"{name}: rough inputs a = {values[0]} angstrom, mass = {values[4]} m_e")
    print(f"  rough eps_inf = {values[1]}, eps_static = {values[2]}")
    print(f"  rough phonon energy = {values[3]:.0f} meV")
    print(f"  kappa = {c.kappa:.4f}")
    print(f"  alpha = {c.alpha:.3f}")
    print(f"  r_p = {c.r_p / ANGSTROM:.2f} angstrom")
    print(f"  q_D = {c.q_d * ANGSTROM:.3f} 1/angstrom")
    print(f"  q_D r_p = {x:.2f}")
    print(f"  factor (2/pi) arctan(q_D r_p) = {cut / uncut:.4f}")
    print(f"  uncut shift = {uncut / MEV:.3f} meV")
    print(f"  cut shift, formula = {cut / MEV:.3f} meV")
    print(f"  cut shift, explicit sum = {summed / MEV:.3f} meV")
    print(f"  energy removed by the cut = {(cut - uncut) / MEV:.3f} meV")
    print(f"  reduction = {100 * reduction:.2f} percent")
    print(f"  estimate 2/(pi q_D r_p) = {100 * estimate:.2f} percent")
    print(f"  reduction, true fcc zone = {100 * zone_reduction:.2f} percent")
    print(f"  static-charge limit of shift = {static / MEV:.1f} meV")
    print(f"  parabolic energy at q_D = {edge:.1f} eV")

# Bound at strong coupling and perturbative limit at weak coupling.
for g in (0.05, 2.0):
    ground, coherent, formula = two_mode_model(g)
    assert np.isclose(coherent, formula, rtol=1e-8)
    assert ground < formula
    if g < 0.1:
        assert abs(ground / formula - 1) < 0.01
    print(f"Two-mode model, coupling g = {g} hbar*omega:")
    print(f"  second-order energy = {formula:.6f} hbar*omega")
    print(f"  diagonalized ground energy = {ground:.6f} hbar*omega")

print("OK")
```

Running it gives:

```
LiF: rough inputs a = 4.0 angstrom, mass = 0.9 m_e
  rough eps_inf = 1.9, eps_static = 9.0
  rough phonon energy = 80 meV
  kappa = 0.4152
  alpha = 5.137
  r_p = 7.27 angstrom
  q_D = 1.547 1/angstrom
  q_D r_p = 11.25
  factor (2/pi) arctan(q_D r_p) = 0.9436
  uncut shift = -410.950 meV
  cut shift, formula = -387.760 meV
  cut shift, explicit sum = -387.754 meV
  energy removed by the cut = 23.189 meV
  reduction = 5.64 percent
  estimate 2/(pi q_D r_p) = 5.66 percent
  reduction, true fcc zone = 5.69 percent
  static-charge limit of shift = -2943.8 meV
  parabolic energy at q_D = 10.1 eV
GaAs: rough inputs a = 5.7 angstrom, mass = 0.07 m_e
  rough eps_inf = 11.0, eps_static = 13.0
  rough phonon energy = 36 meV
  kappa = 0.0140
  alpha = 0.072
  r_p = 38.88 angstrom
  q_D = 1.085 1/angstrom
  q_D r_p = 42.21
  factor (2/pi) arctan(q_D r_p) = 0.9849
  uncut shift = -2.590 meV
  cut shift, formula = -2.551 meV
  cut shift, explicit sum = -2.551 meV
  energy removed by the cut = 0.039 meV
  reduction = 1.51 percent
  estimate 2/(pi q_D r_p) = 1.51 percent
  reduction, true fcc zone = 1.52 percent
  static-charge limit of shift = -69.6 meV
  parabolic energy at q_D = 64.1 eV
Two-mode model, coupling g = 0.05 hbar*omega:
  second-order energy = -0.002500 hbar*omega
  diagonalized ground energy = -0.002501 hbar*omega
Two-mode model, coupling g = 2.0 hbar*omega:
  second-order energy = -4.000000 hbar*omega
  diagonalized ground energy = -5.771951 hbar*omega
OK
```
